# The magnetic-loop correction to the 1S bound-electron g factor

A calculation of the g factor of a hydrogen-like ion must decide which vacuum-polarization terms to evaluate for the magnetic field itself. The loop without nuclear photons can be omitted when the field is uniform. The loop with two nuclear photons must be kept if the accuracy sought reaches

$$
\Delta g=\frac{7}{216}\,\alpha(Z\alpha)^5 .\tag{1}
$$

This is an absolute change of $g\simeq2$ for the 1S state, at leading order in $Z\alpha$. The nucleus is point-like, spinless and infinitely heavy, and the field $B$ is weak and static. The electron self-energy and the effect of the loop-corrected Coulomb potential on the wave function are separate contributions, not included here.

I use $\hbar=c=m=1$, with $m$ the electron mass, so that the unit of length is the reduced Compton length. Fields outside the loop calculation are Gaussian, with electron charge squared equal to $\alpha$. Inside it they are Heaviside-Lorentz fields, with $e^2=4\pi\alpha$. The product $h=eB$ is the same in both systems, so $h^2=\alpha B^2$ in terms of the Gaussian field.

A loop with an odd number of photon legs vanishes by charge conjugation. With one leg for $B$ and one for the bound electron, the number of nuclear legs must therefore be even. No legs give the free loop, and two give the first correction that depends on the nuclear field. The latter cannot act through an induced static charge density linear in $B$: charge density and the nuclear field are even under time reversal, while $B$ is odd. It acts through an induced current.

Seen from afar, this current is a magnetic moment $\boldsymbol\mu=\beta\mathbf B$ at the nucleus. The same coefficient governs low-energy Delbrück scattering. A wave of frequency $\omega$, direction $\mathbf n$ and polarization $\boldsymbol\epsilon$ has magnetic amplitude $\mathbf n\times\boldsymbol\epsilon$. The moment it induces radiates the electric field $-\omega^2\mathbf n'\times\boldsymbol\mu\,e^{i\omega r}/r$. Projection on $\boldsymbol\epsilon'^*$ gives the magnetic part of the amplitude,

$$
f_M=\omega^2\beta\,(\mathbf n\times\boldsymbol\epsilon)\cdot(\mathbf n'\times\boldsymbol\epsilon'^*).\tag{2}
$$

Far below the pair threshold $\omega=2$ the loop responds quasi-statically, so the leading coefficient is the static polarizability. It follows from the vacuum energy $\Delta E=-\beta B^2/2$ of the Coulomb field in $B$, since $\mu=-\partial\Delta E/\partial B$.

To obtain this energy, go to Euclidean time with Hermitian matrices $\{\gamma_\mu,\gamma_\nu\}=2\delta_{\mu\nu}$ and $\pi_\mu=p_\mu-eA_\mu$. Conjugation with $\gamma_5$ shows that $m+i\gamma\cdot\pi$ and $m-i\gamma\cdot\pi$ have equal determinants. The loop action is thus minus half the logarithm of the determinant of their product:

$$
\Gamma=-\tfrac12{\rm Tr}\ln[1+(\gamma\cdot\pi)^2]
=\tfrac12\int_0^\infty\frac{ds}{s}e^{-s}\,{\rm Tr}\,e^{-s(\gamma\cdot\pi)^2},\tag{3}
$$

up to a field-independent constant. Let $A_4=a(\mathbf r)$ be static and $\mathbf B$ lie along $z$. From $[\pi_1,\pi_2]=ih$, $[\pi_4,\pi_i]=-ie\partial_i a$ and $\gamma_1\gamma_2=i\Sigma_3$,

$$
(\gamma\cdot\pi)^2=K_0-2ep_4a+e^2a^2-ie\gamma_4\gamma_i\partial_i a,\qquad
K_0=p_4^2+\pi_\perp^2+p_z^2-h\Sigma_3 .\tag{4}
$$

If $V$ is the part linear in $a$, the second-order term of the trace is

$$
-s\,{\rm Tr}(e^2a^2e^{-sK_0})+\frac{s^2}{2}\int_0^1\!dx\,
{\rm Tr}(Ve^{-xsK_0}Ve^{-(1-x)sK_0}).\tag{5}
$$

The spatial traces contain $e^{i\mathbf k\cdot\mathbf r}$ and its inverse at separated proper times. Along $z$, completing the square in the momentum integral gives $\exp[-sx(1-x)k_z^2]$. Across the field, the guiding centre commutes with $K_0$ and its phases cancel. The remaining coordinate is $Q=(c+c^\dagger)/\sqrt{2h}$, with $\pi_\perp^2=h(2c^\dagger c+1)$. With $b=hs$, the thermal occupation is $n=1/(e^{2b}-1)$ and

$$
C(x)=\frac{(n+1)e^{-2xb}+ne^{2xb}}{2h}
=\frac{\cosh[(1-2x)b]}{2h\sinh b}.\tag{6}
$$

For an oscillator, the thermal average of the two exponentials is $\exp\{-k_\perp^2[C(0)-C(x)]\}$. Setting $\nu=1-2x$, the complete factor is

$$
G=\exp\left[-\frac{s k_z^2(1-\nu^2)}4
-k_\perp^2\frac{\cosh b-\cosh\nu b}{2h\sinh b}\right].\tag{7}
$$

It is even in $\nu$, so $\int_0^1dx$ becomes an average over $0<\nu<1$, written $\langle\ldots\rangle$.

The trace of $e^{-sK_0}$ per unit four-volume, without spin, is the product of the Landau sum $h/(4\pi\sinh b)$ and two factors $(4\pi s)^{-1/2}$, one for $p_z$ and one for $p_4$. This equals $b/(16\pi^2s^2\sinh b)$. The spin trace is $4\cosh b$, and the mean of $p_4^2$ is $1/(2s)$. Apart from this common spatial factor and $e^2|a_k|^2$, the three terms in (5) are

$$
-4s\cosh b,\qquad 4s\cosh b\,\langle G\rangle,\qquad
2s^2\langle G[k_z^2\cosh b+k_\perp^2\cosh\nu b]\rangle .\tag{8}
$$

The last sign follows from $(-ie)^2=-e^2$ and $\gamma_4\gamma_i\gamma_4\gamma_j=-\gamma_i\gamma_j$. The longitudinal matrix commutes with $\Sigma_3$; a transverse one reverses it, which changes $\cosh b$ into $\cosh\nu b$. Cross terms in $V$ are odd in $p_4$ and vanish.

Back in real time, $a^2\to-\varphi^2$, where $\varphi$ is the electrostatic potential. To first order in the loop, the energy change at fixed charges is the change of $\Gamma$ per unit time at the unperturbed $\varphi$, because the classical action is stationary. Hence

$$
\Delta E=-e^2\int\!\frac{d^3k}{(2\pi)^3}|\varphi_k|^2
\frac1{8\pi^2}\int_0^\infty\frac{ds}{s^2}e^{-s}F,\tag{9}
$$

$$
F=b\coth b\,\langle G-1\rangle+\frac s2
\left\langle G\left[k_z^2b\coth b+k_\perp^2\frac{b\cosh\nu b}{\sinh b}\right]\right\rangle .\tag{10}
$$

This formula was tested against second-order perturbation theory with Dirac Landau states, at $h=1$ and with mass regulators. The numerical output gives the part of the response caused by the field. Across $\mathbf B$, at $k=1.2$, both methods give $-0.0001236$. Along $\mathbf B$, at the same $k$, they give $0.0005138$ and $0.0005139$, and for an oblique direction with $k_\perp=k_z=0.9$ both give $0.0002345$. The response to the field thus depends on the direction of $\mathbf k$, here even in its sign.

At $B=0$ the same formula supplies the free loop. Put $\kappa=sk^2$ and $G_0=\exp[-\kappa(1-\nu^2)/4]$. Integration by parts gives

$$
\langle G_0-1\rangle=-\frac{\kappa}{2}\langle\nu^2G_0\rangle,
\qquad F_0=\frac{\kappa}{2}\langle(1-\nu^2)G_0\rangle .\tag{11}
$$

The classical electrostatic Lagrangian contains $k^2|\varphi_k|^2/2$. Equation (9) therefore multiplies $k^2$ by $1+(e^2/8\pi^2)\int ds\,s^{-1}e^{-s}\langle(1-\nu^2)G_0\rangle$. The value at $k=0$ is divergent and is absorbed in the definition of the charge. The proper-time integral of the difference is a logarithm, so the factor becomes $1-U(k)$ with

$$
U(q)=\frac{2\alpha}{\pi}\int_0^1dx\,x(1-x)
\ln[1+x(1-x)q^2].\tag{12}
$$

By Lorentz invariance the same function acts on static magnetic fields. To first order, a Fourier component of the field produced by a given current is multiplied by $1+U(q)$.

A uniform field has $q=0$, and $U(0)=0$. For slow variation $U\simeq\alpha q^2/(15\pi)$, so the correction begins with second derivatives of the field, which vanish here. What would survive at $q=0$ is a rescaling of $eB$, already contained in the measured charge and field.

A real uniform field has sources, and these can be included. Let two opposite current sheets lie at distance $L$ on either side of the atom. The relative change of the field midway between them is

$$
\delta(L)=\frac2\pi\int_0^\infty dq\,\frac{\sin qL}{q}U(q).\tag{13}
$$

For one value of $A=x(1-x)$, differentiate the logarithmic integral with respect to $L$ and integrate by parts in $q$, with the usual convergence factor at infinity:

$$
\frac{d}{dL}\left[\frac2\pi\int_0^\infty dq\frac{\sin qL}{q}\ln(1+Aq^2)\right]
=-\frac2L e^{-L/\sqrt A}.\tag{14}
$$

The integral vanishes as $L\to\infty$, so

$$
\delta(L)=\frac{4\alpha}{\pi}\int_0^1dx\,x(1-x)
\int_L^\infty\frac{dl}{l}e^{-l/\sqrt{x(1-x)}} .\tag{15}
$$

Since $\sqrt{x(1-x)}\le1/2$, the change falls at least as fast as $e^{-2L}$. Numerically, $\delta/\alpha$ is $7.6\times10^{-3}$ at one Compton length and $7.8\times10^{-12}$ at ten. At laboratory distances it is negligible. The induced current stays at the sources.

The free loop does not vanish for the field of a nuclear magnetic dipole, which contains all momenta. The 1S density has Fourier transform $[1+q^2/(4\gamma^2)]^{-2}$, with $\gamma=Z\alpha$, and $|\psi(0)|^2=\gamma^3/\pi$. At leading order the important momenta are far above $\gamma$, where the transform is $16\gamma^4/q^4$. The relative hyperfine shift is then

$$
\frac{8\gamma}{\pi}\int_0^\infty\frac{dq}{q^2}U(q)
=\frac{16\alpha\gamma}{\pi}\int_0^1dx[x(1-x)]^{3/2}
=\frac38\alpha(Z\alpha).\tag{16}
$$

Here $\int_0^\infty dq\,q^{-2}\ln(1+Aq^2)=\pi\sqrt A$, and the $x$ integral is $3\pi/128$. With the full density at $Z\alpha=0.001$, the coefficient is $0.37474$, close to $3/8$. The distinction is thus between a distant source and one inside the atom.

For the polarizability, expand $F=F_0+b^2f+\ldots$. The required series are

$$
b\coth b=1+\frac{b^2}{3}+\ldots,\qquad
\frac{b\cosh\nu b}{\sinh b}=1+b^2\left(\frac{\nu^2}{2}-\frac16\right)+\ldots,
$$

$$
\frac{\cosh b-\cosh\nu b}{2b\sinh b}
=\frac{1-\nu^2}{4}\left[1-\frac{b^2(1-\nu^2)}{12}+\ldots\right].\tag{17}
$$

The last one gives $G=G_0[1+b^2sk_\perp^2(1-\nu^2)^2/48+\ldots]$. Collecting the terms of order $b^2$,

$$
\begin{aligned}
f={}&\frac13\langle G_0-1\rangle
+\frac{sk_\perp^2}{48}\langle(1-\nu^2)^2G_0\rangle\\
&+\frac s2\left\langle G_0\left[\frac{k_z^2}{3}
+k_\perp^2\left(\frac{\nu^2}{2}-\frac16\right)\right]\right\rangle
+\frac{s^2k^2k_\perp^2}{96}\langle(1-\nu^2)^2G_0\rangle .
\end{aligned}\tag{18}
$$

For small $k$, use $\langle\nu^2\rangle=1/3$ and $\langle(1-\nu^2)^2\rangle=8/15$. Then $f=\kappa/9$ for $\mathbf k$ along $\mathbf B$ and $f=-2\kappa/45$ across it. These agree with the Euler-Heisenberg Lagrangian for uniform fields, another test in the numerical output. The energy of the electric field is lowered when it is parallel to $\mathbf B$ and raised when it is perpendicular. The directional average is $\kappa/135$, which is positive.

The uniform-field approximation cannot give $\beta$ by itself. The squared Coulomb field varies as $r^{-4}$, and its volume integral diverges at small $r$. The dependence on $k$ at the Compton scale makes the result finite.

The Coulomb field is spherical, so average over directions: $k_z^2\to k^2/3$ and $k_\perp^2\to2k^2/3$. The bracket in the second line of (18) becomes $k^2\nu^2/3$. By (11), its contribution $\kappa\langle\nu^2G_0\rangle/6$ cancels $\langle G_0-1\rangle/3$. There remains

$$
\bar f=\left\langle(1-\nu^2)^2
\left(\frac{\kappa}{72}+\frac{\kappa^2}{144}\right)G_0\right\rangle .\tag{19}
$$

Both terms are positive, so the averaged response is paramagnetic at every $k$.

Insert $\varphi_k=Ze/k^2$ in (9). The angular integral gives $d^3k/(2\pi)^3\to k^2dk/(2\pi^2)$, and $b^2/s^2=h^2$. With $w=(1-\nu^2)/4$,

$$
\Delta E=-\frac{Z^2e^4h^2}{16\pi^4}
\int_0^\infty ds\,e^{-s}\left\langle\frac{w^2}{9}
\int_0^\infty\frac{dk}{k^2}(2sk^2+s^2k^4)e^{-swk^2}\right\rangle .\tag{20}
$$

The Gaussian integrals over $k$ give $\sqrt{\pi s}\,(w^{-1/2}+w^{-3/2}/4)$. The integral of $\sqrt s\,e^{-s}$ is $\sqrt\pi/2$. With $\nu=\sin\theta$, one finds $\langle w^{3/2}\rangle=3\pi/128$ and $\langle w^{1/2}\rangle=\pi/8$. The integrals following the prefactor therefore equal

$$
\frac{\pi}{18}\left\langle w^{3/2}+\frac{w^{1/2}}4\right\rangle
=\frac{\pi}{18}\left(\frac{3\pi}{128}+\frac{4\pi}{128}\right)
=\frac{7\pi^2}{2304}.\tag{21}
$$

The 7 is the sum of 3 and 4 from the two terms in (19). Since $e^4=16\pi^2\alpha^2$ and $h^2=\alpha B^2$,

$$
\Delta E=-\frac{7}{2304}\alpha(Z\alpha)^2B^2,
\qquad \beta=\frac{7}{1152}\alpha(Z\alpha)^2 .\tag{22}
$$

Numerical field differences of (10), followed by the momentum integration, give the coefficient $0.0060763$; the fraction $7/1152$ is $0.0060764$.

The moment $\beta\mathbf B$ now acts on the electron spin. Its field is $\mathbf B_{\rm ind}=\nabla\times(\nabla\times\boldsymbol\mu/r)=\nabla(\nabla\cdot\boldsymbol\mu/r)-\boldsymbol\mu\nabla^2(1/r)$. In a spherical density, $\partial_i\partial_j(1/r)$ averages to $-(4\pi/3)\delta_{ij}\delta(\mathbf r)$, while the second term gives $4\pi\boldsymbol\mu\delta(\mathbf r)$. Their sum is

$$
\langle\mathbf B_{\rm ind}\rangle=\frac{8\pi}{3}\beta\mathbf B|\psi(0)|^2,
\qquad |\psi(0)|^2=\frac{(Z\alpha)^3}{\pi}.\tag{23}
$$

The orbital coupling adds no spin splitting at this order: the 1S state has no orbital current, and the term quadratic in the vector potential is independent of spin. The spin energy is $-\boldsymbol\mu_e\cdot(\mathbf B+\langle\mathbf B_{\rm ind}\rangle)$, where $\boldsymbol\mu_e$ is the electron's moment. With $g\simeq2$,

$$
\Delta g=2\,\frac{8\pi}{3}\,\frac{7}{1152}\alpha(Z\alpha)^2
\frac{(Z\alpha)^3}{\pi}=\frac{7}{216}\alpha(Z\alpha)^5 .\tag{24}
$$

Two powers of $Z\alpha$ come from the nuclear photons and three from the electron density at the nucleus. The sign is positive because the induced moment is parallel to $\mathbf B$ and the contact field has the direction of the moment.

Equation (23) assumes that the induced current occupies a region small compared with the atom. For a current loop of radius $0.01$ ionic Bohr radii, the contact factor is $8.253$ instead of $8\pi/3=8.378$. At half that radius it is $8.315$, so the deficit is halved. The correction is linear in the size of the source. The vacuum current has the size of a Compton length, which is $Z\alpha$ ionic Bohr radii, so relative corrections of order $Z\alpha$ are expected. The $r^{-4}$ tail of the magnetization may add a logarithm, since its first radial moment contains $\int dr/r$ between the Compton and Bohr scales. For heavy ions $Z\alpha$ is no longer small, and (24) cannot replace a calculation with relativistic wave functions and the full nuclear field.

As an example, take hydrogen-like chlorine, $Z=17$, in a field of 1 T, ignoring nuclear spin and size. Here $Z\alpha=0.12405$ and the Compton length is $3.8616\times10^{-13}$ m. Restoring the unit of length in (22),

$$
\beta=0.0060764\times0.0072974\times(0.12405)^2
\times(3.8616\times10^{-13}\,{\rm m})^3
=3.93\times10^{-44}\ {\rm m^3},
$$

or $2.65\times10^{-13}$ Bohr radii cubed. The induced moment is $4.2\times10^{-14}$ Bohr magnetons. The density at the nucleus is $1.055\times10^{34}\ {\rm m^{-3}}$, so the mean induced field is

$$
8.378\times(3.93\times10^{-44})\times(1.055\times10^{34})
\times1\ {\rm T}=3.47\times10^{-9}\ {\rm T}.
$$

Twice its ratio to the applied field gives $\Delta g=6.9\times10^{-9}$. The spin-flip frequency rises by about 97 Hz. These digits evaluate the leading formula and do not express its accuracy: the first omitted terms have the relative scale $Z\alpha\simeq0.12$, or about $0.26$ if multiplied by $\ln(1/Z\alpha)$, with coefficients not determined here.

For hydrogen, division by $17^5$ gives $\Delta g\simeq4.9\times10^{-15}$. By this leading estimate, a calculation for chlorine aimed at an absolute accuracy of $10^{-9}$ in $g$ should include the two-Coulomb magnetic loop; for hydrogen at the same accuracy it can be left out. The free loop can be left out in both cases, provided the sources of the field are many Compton lengths away.

## Computed results

```
Field-induced response at eB = 1 m^2, regulated, units m^2:
 k_perp=1.2 m, k_z=0.0 m: Landau -0.0001236, proper time -0.0001236
 k_perp=0.0 m, k_z=1.2 m: Landau 0.0005138, proper time 0.0005139
 k_perp=0.9 m, k_z=0.9 m: Landau 0.0002345, proper time 0.0002345
Small-k coefficient, k parallel B: loop 0.111102, uniform field 0.111111 (dimensionless)
Small-k coefficient, k across B: loop -0.044439, uniform field -0.044444 (dimensionless)
Polarizability, units alpha (Z alpha)^2 (Compton length)^3:
 from field differences 0.0060763
 from 7/1152            0.0060764
 kappa term 0.0026042, kappa^2 term 0.0034721
Contact factor (dimensionless):
 loop radius 0.010 Bohr radius of ion: 8.25292
 loop radius 0.005 Bohr radius of ion: 8.31500
 extrapolated 8.37708, 8 pi/3 = 8.37758
Delta g/[alpha (Z alpha)^5]: numerical 0.032405, 7/216 = 0.032407 (dimensionless)
Free loop between sheets, relative field change / alpha:
 L=0.5 Compton lengths: momentum 3.775868e-02, spectral 3.775868e-02
 L=1.0 Compton lengths: momentum 7.625161e-03, spectral 7.625161e-03
 L=5.0 Compton lengths: spectral 4.290e-07
 L=10.0 Compton lengths: spectral 7.838e-12
Free loop for nuclear dipole, relative shift/[alpha (Z alpha)]:
 at Z alpha = 0.001: 0.37474, limit 3/8 = 0.37500
Example nuclear charge Z = 17 (units of e)
Example magnetic field = 1.0 T
alpha = 0.007297353 (dimensionless)
Z alpha = 0.124055 (dimensionless)
Reduced Compton length = 3.861593e-13 m
Polarizability beta = 3.9295e-44 m^3
Polarizability beta = 2.6518e-13 Bohr radii cubed
Induced moment = 4.2371e-14 Bohr magnetons
1S density at nucleus = 1.0553e+34 m^-3
Mean induced field = 3.4742e-09 T
Delta g = 6.9483e-09 (dimensionless)
Spin-flip frequency shift = 97.251 Hz
```
